# Zone folding in carbon nanotubes: metallicity rule, primary gap and scaling, with the (9,0) tube

## Statement

Let an infinitely long, undoped $(n,m)$ tube be rolled from a honeycomb sheet with bond length $a$ and one $\pi$ orbital per atom. Nearest neighbours are coupled by a hopping of magnitude $\gamma_0$, and the diameter $d$ is defined by $\pi d=|\mathbf C|$, with $\mathbf C=n\mathbf a_1+m\mathbf a_2$. The lattice vectors have length $\sqrt3\,a$ and enclose $60^\circ$. Write $n-m=3q+\nu$ with $\nu\in\{-1,0,1\}$.

1. **Rule.** With the flat-sheet hopping, the gap vanishes if and only if $\nu=0$.
2. **Primary gap.** For $\nu=\pm1$ and $d\gg a$,
$$E_g=\frac{2\gamma_0a}{d}=\frac{4\hbar v_F}{3d},\qquad \hbar v_F=\tfrac32\gamma_0a .$$
3. **Corrections for zigzag tubes $(n,0)$.** Let curvature reduce the hopping on the inclined bonds to $\gamma'=(1-\delta)\gamma_0$, with $\delta=\kappa(a/d)^2$ and $\kappa>0$, while the axial bonds keep $\gamma_0$. Then, for $d\gg a$ at fixed $\kappa$,
$$E_g=2\gamma_0\left[\frac ad-\nu\left(\kappa+\tfrac16\right)\frac{a^2}{d^2}\right]\ (\nu=\pm1),\qquad E_g=2\gamma_0\kappa\frac{a^2}{d^2}\ (\nu=0).$$

The nominally metallic (9,0) tube therefore has zero gap under zone folding and a gap of second order in $a/d$ in the curvature model.

## Dimensional analysis

Near a band crossing the flat sheet supplies $\hbar v_F$, and rolling supplies $d$. The one energy these two form is $\hbar v_F/d$, so $E_g=c_\nu\hbar v_F/d$, where $c_\nu$ is a pure number. Zone folding gives $c_0=0$ and $c_{\pm1}=4/3$. Corrections need the second length $a$ and enter as powers of $a/d$.

The form of $\delta$ follows from symmetry. Rolling the sheet up or down gives mirror images with equal hopping magnitudes, so a hopping that is smooth in the curvature $1/d$ changes first at order $1/d^2$.

## Regimes and crossovers

| Parameter | Small | Large | Crossover |
|---|---|---|---|
| $d/a$ (zigzag, $\nu=\pm1$, $\delta=0$) | $E_g=2\gamma_0$ for $n=1,2$ | $E_g=2\gamma_0[a/d-\nu a^2/(6d^2)]$ | $d=a$ |
| $\delta$ (zigzag, $n=3q$) | $E_g=2\gamma_0\delta$ | $E_g=2\gamma_0[1-2(1-\delta)]$ for $\frac12\le\delta\le1$ | small branch ends at $\delta_c$ |
| axial wavevector $k$ (zigzag, $n=3q$) | $E=\Delta+u^2k^2/(2\Delta)$ | $E=uk+\Delta^2/(2uk)$ | $k^*=\Delta/u$ |

Here
$$\delta_c=\frac{2c_1-1}{2c_1+1},\quad c_1=\cos\left(\frac\pi3-\frac\pi n\right),\quad \Delta=\gamma_0\delta,\quad u=\hbar v_F\sqrt{1-\delta}.$$
The last row takes $k>0$, $0<\delta\le\delta_c$ and $ka\ll1$. The hopping $\gamma_0$ sets the energy scale: at fixed $n$, $m$ and $\delta$ every gap is proportional to it.

## Numbers for (9,0) and its neighbours

The model parameters are assumed: $a=0.14$ nm, $\gamma_0=2.7$ eV and $\kappa=0.4$. They give $\hbar v_F=0.567$ eV nm.

| Tube | $\nu$ | $d$ (nm) | $2\gamma_0a\lvert\nu\rvert/d$ (eV) | Zone folding (eV) | With curvature (eV) |
|---|---|---|---|---|---|
| (8,0) | $-1$ | 0.617 | 1.22 | 1.27 | 1.35 |
| (9,0) | $0$ | 0.695 | 0 | 0 | 0.0877 |
| (10,0) | $1$ | 0.772 | 0.979 | 0.948 | 0.865 |

For (9,0), $\delta=0.0162$ lies below $\delta_c=0.210$, so the tube is on the small-$\delta$ branch. At this diameter the branch would end at $\kappa=5.17$. The next pair of subbands is separated by 2.74 eV. The axial dispersion changes from parabolic to linear around $k^*=0.0780$ nm$^{-1}$, where $k^*a=0.0109$.

## Proofs

**Metallicity.** The sheet energies are $E=\pm\gamma_0|s|$ with
$$s=1+e^{i\mathbf k\cdot\mathbf a_1}+e^{i\mathbf k\cdot\mathbf a_2}.$$
Three unit phasors cancel only when they are $120^\circ$ apart. The zeros are thus $K$, where $\mathbf k\cdot\mathbf a_1=-\mathbf k\cdot\mathbf a_2=2\pi/3$, and its negative $K'$, up to reciprocal lattice vectors. Periodicity around the tube requires $\mathbf k\cdot\mathbf C=2\pi j$ with integer $j$, while
$$\mathbf K\cdot\mathbf C=\frac{2\pi(n-m)}3 .$$
A cutting line meets $K$ exactly when 3 divides $n-m$, and the same holds for $K'$.

**Primary gap.** Neighbouring lines are $2\pi/|\mathbf C|=2/d$ apart. For $\nu=\pm1$ the point $K$ is one third of a spacing from the nearest line, a distance $2/(3d)$. With $\mathbf k=\mathbf K+\mathbf q$, $x=\mathbf q\cdot\mathbf a_1$ and $y=\mathbf q\cdot\mathbf a_2$, expansion gives
$$|s|^2\simeq x^2+y^2-xy=\tfrac94a^2q^2 .$$
Hence $|E|\simeq\hbar v_Fq$. Inserting $q=2/(3d)$ and doubling for the two bands gives $E_g=4\hbar v_F/(3d)$.

**Zigzag band edges.** For $(n,0)$, $\mathbf k\cdot\mathbf a_1=2\pi j/n$. The two inclined bonds add to an amplitude of modulus $2\gamma'|\cos(\pi j/n)|$. The axial bond adds $\gamma_0$ with a phase that $k$ varies freely, so the edge of subband $j$ is
$$E_j=\gamma_0\left|1-2(1-\delta)\left|\cos\frac{\pi j}n\right|\right| ,\qquad E_g=2\min_jE_j .$$

**Large diameter.** Let $\varepsilon=a/d$, so that $\pi/n=\sqrt3\,\varepsilon$. The line nearest $K$ has $j=q$ and $\pi q/n=\pi/3-\nu\varepsilon/\sqrt3$. Then
$$1-2(1-\kappa\varepsilon^2)\cos\left(\frac\pi3-\frac{\nu\varepsilon}{\sqrt3}\right)=-\nu\varepsilon+\left(\kappa+\frac{\nu^2}6\right)\varepsilon^2+O(\varepsilon^3).$$
Its modulus, times $2\gamma_0$, gives the corrections in item 3. For $\nu=0$ the left side equals $\kappa\varepsilon^2$ without further terms.

**Small diameter.** At $\delta=0$ the line $j=0$ has $E_0=\gamma_0$, which caps every zigzag gap at $2\gamma_0$. For $n=1$ and $n=2$ all lines have this edge, so the cap is reached. The leading law $2\gamma_0a/d$ meets the cap at $d=a$, which corresponds to $n=\pi/\sqrt3=1.81$, between these two indices.

**Hopping asymmetry.** For $n=3q$ the line $j=q$ has $E_q=\gamma_0\delta$. Write $c=|\cos(\pi j/n)|$ for another line.

- If $c<\frac12$, then $E_j-E_q=\gamma_0(1-2c)(1-\delta)\ge0$ for $\delta\le1$, so this line does not lie lower.
- If $c>\frac12$, its edge falls with $\delta$ from $\gamma_0(2c-1)$ and meets $\gamma_0\delta$ at $\delta=(2c-1)/(2c+1)$. This value increases with $c$, so the smallest such $c$, which is $c_1$, sets $\delta_c$.

For large $d$, $2c_1-1\simeq3\varepsilon$, hence $\delta_c\simeq3a/(2d)$. Between $\delta_c$ and $\frac12$ each line with $c>\frac12$ closes the gap once, at $\delta=1-1/(2c)$. For $\frac12\le\delta\le1$ the smallest edge is that of $c=1$, which gives $E_g=2\gamma_0(2\delta-1)$. At $\delta=1$ the axial bonds are isolated pairs with levels $\pm\gamma_0$.

**Axial dispersion.** On the line $j=q$ the amplitudes $\gamma_0$ and $\gamma'$ oppose each other at $k=0$. Their bonds differ by $3a/2$ in axial projection, so
$$E^2=\gamma_0^2+\gamma'^2-2\gamma_0\gamma'\cos\frac{3ka}2=\Delta^2+4\gamma_0\gamma'\sin^2\frac{3ka}4 .$$
For $ka\ll1$ this becomes $E^2=\Delta^2+u^2k^2$. Expanding the root for $uk\ll\Delta$ and for $uk\gg\Delta$ gives the two limits in the table, and equating the two terms gives $k^*=\Delta/u$.